# When a Second Subband Starts to Fill in a Quantum Well

## Problem

Electrons are confined along $z$ in a quantum well and move freely in the plane. Their in-plane effective mass is $m=0.2\,m_0$, where $m_0$ is the free-electron mass. The confinement produces subbands. The bottom of the second lies $\Delta=0.15$ eV above the bottom of the first, and this spacing is held fixed as electrons are added. Higher subbands lie further up and stay empty.

Each subband is parabolic, with the same mass. There is one conduction-band valley, and the two spin states have equal energy. Energies are measured from the bottom of the first subband, so that

$$E_1(k)=\frac{\hbar^2k^2}{2m},\qquad E_2(k)=\Delta+\frac{\hbar^2k^2}{2m},$$

where $k$ is the length of the in-plane wave vector.

**(a)** At zero temperature, at what sheet density $n_c$ does the second subband start to fill?

**(b)** How are the electrons shared between the two subbands at a density $n>n_c$?

**(c)** How far can the answer to (a) be trusted for a gallium nitride transistor channel?

## Hints

1. Put the electrons in a large square of side $L$ with periodic boundary conditions. What area of the $k$-plane belongs to one allowed wave vector?
2. At zero temperature the occupied states of one subband fill a disc. Relate its radius to the density, and then to the Fermi energy.
3. Take an electron from the edge of the disc and place it at the bottom of the second subband. When does this lower the energy?
4. Above threshold both subbands share one Fermi energy. How far does it stand above each subband bottom?
5. For (c), ask what bends the band at the interface, and whether that stays the same as the density changes.

## Full solution

### (a) The threshold

Periodic boundary conditions allow $k_x=2\pi i/L$ and $k_y=2\pi j/L$ with integers $i,j$. Each allowed wave vector therefore occupies an area $(2\pi/L)^2$ of the $k$-plane. A disc of radius $k_F$ has area $\pi k_F^2$, and each wave vector holds two electrons, one for each spin. For a large square the number of electrons is

$$N=2\,\frac{\pi k_F^2}{(2\pi/L)^2}=\frac{k_F^2L^2}{2\pi},
\qquad\text{so}\qquad n=\frac{N}{L^2}=\frac{k_F^2}{2\pi}.$$

The Fermi energy is the energy at the edge of the disc, $E_F=\hbar^2k_F^2/(2m)$. Solving for $k_F^2=2mE_F/\hbar^2$ and inserting it gives

$$n=\frac{1}{2\pi}\,\frac{2mE_F}{\hbar^2}=D\,E_F,\qquad D=\frac{m}{\pi\hbar^2}.$$

Since $n$ is proportional to $E_F$, the number of states per unit area and energy is the constant $D$. This follows from having a parabolic band in two dimensions: the area of the disc grows as $k^2$, and so does the energy.

Now suppose that only the first subband is occupied. Moving an electron from the edge of the disc, at energy $E_F$, to the bottom of the second subband, at energy $\Delta$, changes the total energy by $\Delta-E_F$. While $E_F<\Delta$ this is a cost, and the second subband stays empty. Once $E_F$ would exceed $\Delta$, the move lowers the energy. Filling therefore starts at $E_F=\Delta$:

$$n_c=D\Delta=\frac{m\Delta}{\pi\hbar^2}.$$

For the numbers, it is convenient to use $\hbar^2/(2m_0)=0.03810$ eV nm², which gives

$$\frac{\hbar^2}{2m}=\frac{0.03810}{0.2}\ \text{eV nm}^2=0.1905\ \text{eV nm}^2.$$

Because $m/\hbar^2=1/[2(\hbar^2/2m)]$, the density of states can be written as

$$D=\frac{1}{2\pi\,(\hbar^2/2m)}=\frac{10^{14}\ \text{nm}^2/\text{cm}^2}{2\pi\times0.1905\ \text{eV nm}^2}
=8.355\times10^{13}\ \text{cm}^{-2}\,\text{eV}^{-1}.$$

The threshold is then

$$n_c=8.355\times10^{13}\times0.15\ \text{cm}^{-2}=1.253\times10^{13}\ \text{cm}^{-2},$$

or $0.1253$ nm$^{-2}$. The Fermi wave vector there is $k_F=\sqrt{2\pi n_c}=0.887$ nm$^{-1}$. As a check on the factors, $0.1905\times0.887^2$ eV returns 0.15 eV.

The result is proportional to both inputs. Raising the mass to $0.22\,m_0$ at the same spacing raises the threshold by the same ten per cent, to $1.379\times10^{13}$ cm$^{-2}$. A heavier electron has more states below a given energy, so more electrons fit in before the second subband is reached.

### (b) Above the threshold

Both subbands are now filled up to the same $E_F$. If they were not, moving electrons from the higher filling level to the lower one would reduce the energy. The first subband is filled over an energy range $E_F$ and the second over a range $E_F-\Delta$, so

$$n=DE_F+D(E_F-\Delta)=2DE_F-n_c
\qquad\Rightarrow\qquad E_F=\frac{n+n_c}{2D}.$$

The second subband holds

$$n_2=D(E_F-\Delta)=\frac{n+n_c}{2}-n_c=\frac{n-n_c}{2},$$

and the first holds $n_1=n-n_2=(n+n_c)/2$. Electrons added beyond $n_c$ divide equally, because the two densities of states are equal. The slope $dE_F/dn$ drops from $1/D$ below threshold to $1/(2D)$ above it. The Fermi energy is continuous at $n_c$, but its slope is not.

Two limits agree with this. If $\Delta\to0$, then $n_c\to0$ and each subband holds half of the electrons. If $\Delta$ is so large that $D\Delta>n$, only the first subband is occupied, and the formula for $n_2$ no longer applies. It also stops applying when $E_F$ reaches a third subband.

Both results can be tested by listing individual states, without using $D$. Take a periodic square of side 1000 nm, put the states of both subbands in order of energy, and fill them from the bottom. The second subband receives its first electrons at $1.254\times10^{13}$ cm$^{-2}$, within 0.1% of the formula. At a total density of $1.755\times10^{13}$ cm$^{-2}$ the listing gives $n_2=2.513\times10^{12}$ cm$^{-2}$, while $(n-n_c)/2$ gives $2.509\times10^{12}$ cm$^{-2}$. Small differences are expected, because a disc laid over a finite grid need not contain exactly its area divided by the area of one cell.

### (c) A gallium nitride channel

The given mass is close to that of electrons in GaN, and sheet densities of roughly $10^{13}$ cm$^{-2}$ are typical of GaN high-electron-mobility transistors. The threshold therefore falls within their working range. One assumption that such a channel does not satisfy is the fixed spacing: the electrons help to create the well that confines them, so $\Delta$ depends on $n$. The energy argument of part (a) still holds at each density, but the threshold is now the solution of

$$n_c=D\,\Delta(n_c).$$

To estimate the effect, let the channel occupy $z>0$ behind an impenetrable barrier. For one occupied subband with normalized wave function $\psi(z)$, solve

$$-\frac{\hbar^2}{2m}\psi''+\left[eF_bz+V_H(z)\right]\psi=E\psi,\qquad \psi(0)=0,$$

$$\frac{dV_H}{dz}=\frac{e^2n}{\varepsilon}\int_z^\infty|\psi(z')|^2dz',\qquad V_H(0)=0.$$

Here $e>0$ is the elementary charge, and $F_b$ is the strength of the field that remains in the buffer layer just beneath the electrons, taken as uniform over the depth they occupy. It pushes electrons towards the interface. The second equation is Gauss's law: the extra force at depth $z$ comes from the electrons lying deeper than $z$. The permittivity $\varepsilon$ is 9 times that of vacuum, a rough value for GaN. This is a mean-field model.

In this model a buffer field of 0.272 MV/cm gives $\Delta=0.15$ eV at $n=1.253\times10^{13}$ cm$^{-2}$, so the exercise's number is then self-consistent. With the same buffer field but half the density, the spacing is only 0.126 eV. Treating that value as fixed would predict a threshold of $8.355\times10^{13}\times0.126\approx1.05\times10^{13}$ cm$^{-2}$, about 16% too low. The spacing has to be the one at the threshold density itself.

The buffer field matters more. With the mass and permittivity unchanged, the self-consistent thresholds are:

- half the buffer field: $8.76\times10^{12}$ cm$^{-2}$, or 30% below $n_c$;
- twice the buffer field: $1.82\times10^{13}$ cm$^{-2}$, or 45% above $n_c$.

These are strong buffer fields. A field of 0.272 MV/cm changes the potential energy by 3.4 eV, the whole gap of GaN, within 125 nm. Without a large applied voltage it can therefore exist only in a thin layer, not throughout a buffer a micrometre thick. In a thick buffer the field is much weaker, and at the same density the two subbands lie closer together. With 0.03 MV/cm the same model puts the threshold at only $4.3\times10^{12}$ cm$^{-2}$, about a third of $n_c$.

Exchange between electrons is missing from the mean field. Adding it in the local density approximation, at the original buffer field and without correlation, moves the threshold to $1.57\times10^{13}$ cm$^{-2}$. This is 25% higher, and corresponds to a spacing of $1.57/8.355\approx0.19$ eV at threshold. The relative shift is larger at weak buffer field: at 0.03 MV/cm exchange raises the threshold from $4.3\times10^{12}$ to about $7.1\times10^{12}$ cm$^{-2}$.

The impenetrable barrier is a smaller concern if the barrier is AlN. Replacing it by a step of 1.8 eV, a rough value for AlN on GaN, with the same mass on both sides and no field inside the barrier, puts less than 2% of the electron probability in the barrier. The threshold changes by about one per cent or less. In the hard-wall calculation the Fermi level stands 0.65 eV above the band bottom at the interface. This height should not be compared directly with a lower barrier, because penetration lowers the levels. Take an AlGaN-like step of 0.45 eV, with a barrier mass of $0.23\,m_0$ and a polarization field of 0.7 MV/cm that raises the band away from the interface. The Fermi level then drops to about 0.44 eV and about 11% of the probability lies in the barrier, yet the threshold moves by only 2 to 3%, since the spacing changes far less than the levels themselves. For such a barrier the hard wall gives poor level heights but a usable threshold.

The field at the interface is 2.79 MV/cm, close to the rough breakdown field of GaN, 3 MV/cm. It acts over a very short distance, however. The mean depth of the electrons is 1.85 nm, and the field weakens with depth, so the potential energy changes by less than $0.279\ \text{eV/nm}\times1.85\ \text{nm}\approx0.52$ eV over that depth. This is well below the gap of about 3.4 eV. The estimate says nothing about breakdown between gate and drain, where a field can act over a much longer path.

For a real channel, then, $n_c=D\Delta$ is a useful relation between density and spacing, but $1.25\times10^{13}$ cm$^{-2}$ is not a fixed property of GaN. In the model used here the threshold changes by tens of per cent when the buffer field is halved or doubled, and it is two to three times lower when that field is only 0.03 MV/cm: about three times in the mean field, and a little over two when exchange is included at both fields.

## Variation 1: a warm channel

*Hold the total density at $n_c$ and the spacing at $\Delta$. How many electrons are in the second subband at temperature $T$, if $k_BT\ll\Delta$?*

For a subband with its bottom at $E_i$, integrate the constant density of states times the Fermi function, with chemical potential $\mu$:

$$n_i=D\int_{E_i}^{\infty}\frac{dE}{e^{(E-\mu)/k_BT}+1}
=D\left[-k_BT\ln\!\left(1+e^{-(E-\mu)/k_BT}\right)\right]_{E_i}^{\infty}.$$

The bracket vanishes at the upper limit, which leaves

$$n_i=Dk_BT\ln\!\left(1+e^{(\mu-E_i)/k_BT}\right).$$

For the first subband, $E_1=0$. Taking the large exponential out of the logarithm gives

$$n_1=D\mu+Dk_BT\ln\!\left(1+e^{-\mu/k_BT}\right)\approx D\mu,$$

since $\mu$ stays close to $\Delta\gg k_BT$. Define $x=(\Delta-\mu)/k_BT$. The condition $n_1+n_2=D\Delta$ becomes

$$D\mu+Dk_BT\ln(1+e^{-x})=D\Delta
\qquad\Rightarrow\qquad \ln(1+e^{-x})=x.$$

Exponentiating gives $1+e^{-x}=e^x$. With $y=e^x$, multiplication by $y$ gives $y^2-y-1=0$. Its positive root is the golden ratio, $y=(1+\sqrt5)/2$, so $x=\ln y=0.4812$. Therefore

$$n_2=Dk_BT\,x=0.4812\,Dk_BT.$$

At 300 K, $k_BT=0.02585$ eV and $n_2=1.039\times10^{12}$ cm$^{-2}$. Numerical integration of the Fermi function for both subbands, without dropping the small term, gives $1.036\times10^{12}$ cm$^{-2}$, which is 8.3% of the electrons. The chemical potential is 0.1375 eV, slightly below the second subband. At 77 K the share is 2.1%.

The occupation at $n_c$ vanishes in proportion to $T$, which recovers the sharp threshold at zero temperature. At room temperature there is a gradual onset instead: the second subband already holds some electrons below $n_c$.

## Variation 2: a band that is not parabolic

*Suppose that the band obeys $E(1+\alpha E)=\hbar^2(k^2+k_z^2)/(2m)$, with $E$ measured from the bottom of a flat well with hard walls. The second subband still lies $\Delta$ above the first. What is the new threshold?*

The hard walls fix $k_z$ for the first subband. Let $E_a$ be the energy of its bottom, where $k=0$. At threshold its Fermi energy is $E_a+\Delta$. The two conditions are

$$E_a(1+\alpha E_a)=\frac{\hbar^2k_z^2}{2m},\qquad
(E_a+\Delta)\left[1+\alpha(E_a+\Delta)\right]=\frac{\hbar^2(k_F^2+k_z^2)}{2m}.$$

Subtracting the first from the second removes $k_z$:

$$\frac{\hbar^2k_F^2}{2m}=\Delta+\alpha\left[(E_a+\Delta)^2-E_a^2\right]
=\Delta\left[1+\alpha(2E_a+\Delta)\right].$$

The count $n=k_F^2/(2\pi)$ does not depend on the shape of the band. It equals $D$ times the left-hand side, so

$$n_c'=D\Delta\left[1+\alpha(2E_a+\Delta)\right].$$

For $\alpha\to0$ this returns $D\Delta$. For GaN, the two-band estimate is $\alpha\approx(1-m/m_0)^2/E_g=0.8^2/3.4\ \text{eV}^{-1}=0.188$ eV$^{-1}$, with $E_g$ the gap. The channel in part (c) is not flat. As a stand-in for $E_a$, take the mean kinetic energy of confinement found there, 0.109 eV. Then

$$n_c'\approx1.253\times10^{13}\left[1+0.188\,(0.218+0.15)\right]\text{cm}^{-2}
\approx1.34\times10^{13}\ \text{cm}^{-2}.$$

The threshold rises by about 7% at fixed spacing. The formula holds for the flat well as posed; for the bent GaN channel this number is an estimate. It is smaller than the changes caused by halving or doubling the buffer field, so knowing the spacing at the actual density matters more here than refining the shape of the band.

## Values computed for the example and the checks

```
INPUTS
mass: 0.20 m0
subband spacing: 0.15 eV
relative permittivity (rough): 9.0
gap (rough): 3.4 eV
barrier height (rough): 1.8 eV
THRESHOLD AT ZERO TEMPERATURE
hbar^2/(2 m0): 0.03810 eV nm^2
hbar^2/(2 m): 0.1905 eV nm^2
density of states D: 8.355e+13 cm^-2 eV^-1
threshold n_c: 1.253e+13 cm^-2
threshold n_c: 1.253e+17 m^-2
Fermi wave vector at n_c: 0.887 nm^-1
n_c from box filling: 1.254e+13 cm^-2
box filling, total n: 1.755e+13 cm^-2
box filling, n_2: 2.513e+12 cm^-2
(n - n_c)/2: 2.509e+12 cm^-2
TEMPERATURE, TOTAL DENSITY HELD AT n_c
kT at 77 K: 0.00664 eV
kT at 300 K: 0.02585 eV
ln(golden ratio): 0.4812
n_2 at 77 K: 2.668e+11 cm^-2
n_2 at 300 K: 1.036e+12 cm^-2
golden-ratio n_2 at 300 K: 1.039e+12 cm^-2
share n_2/n_c at 77 K: 2.1 %
share n_2/n_c at 300 K: 8.3 %
chemical potential at 300 K: 0.1375 eV
BAND SHAPE, SPACING FIXED
n_c for mass 0.22: 1.379e+13 cm^-2
nonparabolicity alpha: 0.188 eV^-1
confinement kinetic energy: 0.109 eV
n_c with nonparabolicity: 1.340e+13 cm^-2
SELF-CONSISTENT WELL
buffer field for 0.15 eV at n_c: 0.272 MV/cm
spacing at n_c/2, same field: 0.126 eV
threshold, half buffer field: 8.76e+12 cm^-2
threshold, twice buffer field: 1.82e+13 cm^-2
threshold with exchange: 1.57e+13 cm^-2
threshold, finite barrier: 1.25e+13 cm^-2
probability in barrier: 1.95 %
mean depth of electrons: 1.85 nm
field at interface: 2.79 MV/cm
first level above band bottom: 0.496 eV
Fermi level above band bottom: 0.646 eV
```
